Effective Lifetime of a Thin Film with Two Equal Recombining Surfaces

## I. From carrier balance to the effective lifetime

### Dimensions and symmetry

A semiconductor film of thickness W holds excess carriers that diffuse with diffusivity D and recombine at its two faces. Each face has surface recombination velocity S, defined by the statement that the number of carriers lost per unit area and time equals S times the excess density at the face. Suppose for the moment that nothing is lost in the interior. The lifetime τ_s that the faces impose can then depend on W, S and D alone, whose dimensions are length, length/time and length²/time. The ratio W²/D is a time, and SW/D is the one independent dimensionless combination. Hence

τ_s = (W²/D) f(SW/D),  (1)

with f a function still to be found.

Two limits follow if we know which quantity drops out. When diffusion is so fast that its speed no longer matters, D must cancel. This requires f(y) ∝ 1/y, where y = SW/D, and gives τ_s ∝ W/S. When the faces consume every carrier that reaches them, S must drop out. Then f is a constant and τ_s ∝ W²/D. The first regime is called reaction-limited and the second diffusion-limited. Dimensional analysis supplies neither the numerical factors nor the behaviour in between.

Symmetry supplies one more fact. Put the origin at the middle of the film, so that the faces lie at x = ±W/2. Since they are equal, the problem is unchanged by x → −x. We may therefore expect patterns of decay that are even or odd in x, and the slowest should be an even one with no change of sign. Both expectations are proved below.

### The equations and their assumptions

Let n(x,t) be the density of minority carriers in excess of equilibrium. The film is uniform in its plane, so one coordinate suffices. We assume low injection: n is small compared with the majority density, and the loss rate is then proportional to n. The bands are taken to be flat, so that no electric field drives the minority carriers, and their flux in the +x direction is

j = −D ∂n/∂x.  (2)

This law needs a mean free path much shorter than W. We also take D to be independent of position and time.

Consider a slice between x and x + dx. Carriers enter at the rate j(x) per unit area and leave at the rate j(x + dx). The difference is −(∂j/∂x) dx. Interior recombination with bulk lifetime τ_b removes (n/τ_b) dx. Dividing the balance by dx and inserting (2) gives

∂n/∂t = D ∂²n/∂x² − n/τ_b.  (3)

At a face, a sheet of vanishing thickness stores no carriers, so the flux flowing into it equals the loss there. At x = +W/2 the outward direction is +x and the outward flux is j. At x = −W/2 the outward direction is −x and the outward flux is −j. Thus

−D ∂n/∂x = S n at x = +W/2,
+D ∂n/∂x = S n at x = −W/2.  (4)

Both signs say that the density falls towards the face. We take 0 < S < ∞ throughout.

### Separating the bulk loss

Every carrier has the same chance of bulk recombination wherever it is. This suggests writing

n(x,t) = e^(−t/τ_b) m(x,t).  (5)

The time derivative is ∂n/∂t = e^(−t/τ_b)(∂m/∂t − m/τ_b). When it is put into (3), the term −m/τ_b appears on both sides and cancels, leaving

∂m/∂t = D ∂²m/∂x².  (6)

The factor in (5) does not depend on x, so m obeys the same boundary conditions (4). Bulk loss therefore multiplies the whole solution by one exponential, and it remains to find how m decays. This step relies on a uniform τ_b.

### Separated solutions

Try m = X(x) e^(−λt). Equation (6) becomes D X″ = −λX, where a prime means d/dx. To find the sign of λ, multiply by the complex conjugate X* and integrate over the film. Integration by parts gives

λ ∫|X|² dx = −D [X* X′] + D ∫|X′|² dx,

where the square bracket is the value at +W/2 minus the value at −W/2. By (4), D X′ equals −SX at the upper face and +SX at the lower one. The bracket term is therefore S|X|² summed over the two faces:

λ ∫|X|² dx = S(|X(W/2)|² + |X(−W/2)|²) + D ∫|X′|² dx.  (7)

The right side is real and not negative. It could vanish only if X were constant and zero at the faces, which means no solution at all. So λ is real and positive, and we may write λ = Dk² with k > 0. The general solution of X″ = −k²X is

X = A cos kx + B sin kx.

Define

u = kW/2, h = SW/(2D).  (8)

At the upper face, X = A cos u + B sin u and X′ = k(−A sin u + B cos u). At the lower face, X = A cos u − B sin u and X′ = k(A sin u + B cos u). The conditions (4) read

Dk(A sin u − B cos u) = S(A cos u + B sin u),
Dk(A sin u + B cos u) = S(A cos u − B sin u).

Half their sum contains A alone, and half their difference contains B alone. With k = 2u/W, multiplying each by W/(2D) gives

A (u sin u − h cos u) = 0,
B (u cos u + h sin u) = 0.  (9)

The two brackets cannot vanish together, because the sum of their squares is u² + h², which is positive. A solution therefore has either B = 0 or A = 0, as symmetry suggested. In the even case cos u cannot be zero, since the first bracket would then be ±u. In the odd case sin u cannot be zero for the same reason. We may divide and obtain

even: u tan u = h,  (10)
odd: u cot u = −h.  (11)

Between 0 and π/2, the function u tan u rises steadily from 0 to infinity, because u and tan u both rise. Equation (10) has exactly one root there. Equation (11) has none, since u cot u is positive. Between π/2 and π the tangent is negative, so there is no even root, while u cot u runs from 0 to −∞ and meets −h. The slowest separated solution is thus the even one with 0 < u < π/2. The next is odd and lies between π/2 and π, and the next even one lies between π and 3π/2.

From here on, u denotes the lowest root, and

X(x) = cos(2ux/W), λ = 4Du²/W².  (12)

Since u < π/2, X is positive everywhere, including at the faces, where it equals cos u.

### Why this solution governs late times

A real experiment begins with some profile m(x,0) ≥ 0, not with a pure cosine. We must show that the cosine takes over. The argument below does so without assuming that every profile can be expanded in separated solutions.

First, follow the overlap of m with X. Using (6) and integrating by parts twice,

d/dt ∫mX dx = D ∫m″X dx = D ∫mX″ dx + D [m′X − mX′].

At the upper face m′ = −(S/D)m and X′ = −(S/D)X, so the bracket vanishes there. At the lower face both signs change and it vanishes again. With DX″ = −λX, the overlap obeys

d/dt ∫mX dx = −λ ∫mX dx.  (13)

It decays as e^(−λt). Its initial value is positive, because X is positive and m(x,0) is non-negative and not zero everywhere.

Now write m = c e^(−λt) X + r, where c = ∫m(x,0)X dx / ∫X² dx is positive. By (13), the remainder r has no overlap with X at any time. It obeys (6) and (4), since m and e^(−λt)X both do. Multiplying (6), written for r, by r and integrating gives

½ d/dt ∫r² dx = −Q,
Q = S(r₊² + r₋²) + D ∫r′² dx,  (14)

where r₊ and r₋ are the values at the two faces. The steps are those that led to (7).

We need Q to exceed λ∫r² dx by a definite margin. Since X has no zero, set r = Xφ. Expanding the square and collecting a total derivative,

r′² = X′²φ² + 2XX′φφ′ + X²φ′²
= X²φ′² + (XX′φ²)′ − XX″φ².

The second line follows because (XX′φ²)′ = X′²φ² + XX″φ² + 2XX′φφ′. Multiply by D and integrate. The total derivative gives D[XX′φ²] = −S(r₊² + r₋²), which cancels the face terms in Q. The last term gives λ∫X²φ² dx = λ∫r² dx. Hence

Q = λ ∫r² dx + D ∫X²φ′² dx.  (15)

The margin is the last integral. Because r has no overlap with X, ∫X²φ dx = 0. Let M = ∫X² dx. Expanding the square in the following double integral, and noting that the cross term vanishes, gives

∫X²φ² dx = (1/2M) ∬ X(x)² X(y)² [φ(x) − φ(y)]² dx dy.

The difference φ(x) − φ(y) is the integral of φ′ between the two points, so by the Cauchy–Schwarz inequality its square is at most W∫φ′² dx. Since X² is at least cos²u, this is at most (W/cos²u)∫X²φ′² dx. The remaining double integral of X(x)²X(y)² is M², and M ≤ W. Therefore

∫r² dx ≤ (W²/(2 cos²u)) ∫X²φ′² dx.  (16)

Combining (14), (15) and (16),

½ d/dt ∫r² dx ≤ −(λ + γ) ∫r² dx, γ = 2D cos²u/W² > 0.

So ∫r² dx falls at least as fast as e^(−2(λ+γ)t). By the Cauchy–Schwarz inequality again, |∫r dx| is at most the square root of W∫r² dx, and it falls at least as fast as e^(−(λ+γ)t). Relative to the cosine, the remainder dies out. The value of γ is a guaranteed margin and not an estimate of the actual one.

### The effective lifetime

Let N(t) = ∫n dx be the number of excess carriers per unit area. By (5) and the result just proved, at late times N is proportional to e^(−t/τ_b) e^(−λt). The effective lifetime τ_eff is the time constant of this late decay:

1/τ_eff = 1/τ_b + 1/τ_s,  (17)
τ_s = 1/λ = W²/(4Du²), u tan u = SW/(2D), 0 < u < π/2.  (18)

This has the form (1), with f = 1/(4u²). Rates add because bulk loss acts on all carriers alike, whatever their distribution.

### How much of the time is spent at the surface

The regimes can be read from the shape of the slowest profile. Integrate (6) over the film for this profile. The left side is −1/τ_s times the carrier number, which is W times the average density m_avg. The right side is the flux through the two faces, −2S m_face. Hence

1/τ_s = (2S/W)(m_face/m_avg).  (19)

If the density were uniform, the ratio would be 1 and the lifetime would be W/(2S): a film of thickness W drained at speed S through two faces. The average of cos(2ux/W) over the film is (sin u)/u, and its value at a face is cos u. Thus

(W/2S)/τ_s = m_face/m_avg = u cot u.  (20)

This ratio will be called the surface share. It is the fraction of τ_s that would remain if diffusion kept the density uniform. A share near 1 means a nearly flat profile, with the surface reaction setting the pace. A share near 0 means faces almost empty compared with the interior, with transport setting the pace.

## II. The two regimes, their boundary, and a real film

### Results carried over

The film has thickness W, diffusivity D, bulk lifetime τ_b and surface recombination velocity S at both faces. The late decay rate is 1/τ_eff = 1/τ_b + 1/τ_s, equation (17). The surface lifetime is τ_s = W²/(4Du²), where u is the root of u tan u = h between 0 and π/2 and h = SW/(2D), equation (18). The surface share (W/2S)/τ_s equals u cot u and is the ratio of face density to average density, equation (20).

### Bounds without solving for u

Equation (18) hides its dependence on S and D in a root. Closed bounds make it visible. Split 1/u² into a part that contains 1/h and a remainder. From u tan u = h we have 1/h = (cot u)/u, so

1/u² = 1/h + g(u), g(u) = (1 − u cot u)/u².  (21)

Multiply by W²/(4D). Since (W²/4D)(2D/SW) = W/(2S),

τ_s = W/(2S) + (W²/4D) g(u).  (22)

The first term is the time for draining a uniform film. The second is the delay due to diffusion. To bound g, integrate by parts:

∫₀¹ t sin(ut) dt = −(cos u)/u + (sin u)/u².

Division by sin u gives

g(u) = ∫₀¹ t [sin(ut)/sin u] dt.  (23)

For 0 < t < 1, the bracket rises with u. Its logarithmic derivative is

t cot(ut) − cot u = [ut cot(ut) − u cot u]/u.

The function v cot v decreases for 0 < v < π/2, because its derivative is (½ sin 2v − v)/sin²v and sin 2v < 2v. As ut is smaller than u, the difference is positive. The bracket in (23) therefore lies between its limit at u → 0, which is t, and its value at u = π/2, which is sin(πt/2). The integral of t² is 1/3. The upper integral is g(π/2), which by (21) equals 4/π² because cot(π/2) = 0. So 1/3 < g < 4/π², and (22) becomes

W/(2S) + W²/(12D) < τ_s < W/(2S) + W²/(π²D).  (24)

These bounds hold for every finite positive S within the model.

### Reaction-limited regime

Divide (24) by W/(2S):

1 + SW/(6D) < τ_s/(W/2S) < 1 + 2SW/(π²D).  (25)

When SW/D ≪ 1, both sides approach 1, and

τ_s → W/(2S).  (26)

Carriers cross the film many times before they are lost, the profile is nearly flat, and D drops out. The factor 2 counts the faces. By (25), the relative correction lies between SW/(6D) and about SW/(5D), so this limit is good to a few per cent once SW/D is below about 0.2.

### Diffusion-limited regime

When SW/D ≫ 1, u tan u is large and u approaches π/2. Then

τ_s → W²/(π²D).  (27)

The density almost vanishes at the faces compared with the middle, and a further increase of S achieves little. To find the leading correction, put u = π/2 − δ with small δ. Then tan u ≈ 1/δ, so (10) gives δ ≈ π/(2h) and u ≈ (π/2)(1 − 1/h). Hence 1/u² ≈ (4/π²)(1 + 2/h), and with 2/h = 4D/(SW),

τ_s ≈ W²/(π²D) + 4W/(π²S).  (28)

The coefficient of W/S is 4/π² ≈ 0.41, not the 1/2 of the reaction-limited regime. The two times do not simply add.

### Local powers and the boundary

The slope of τ_s on a logarithmic plot against S or W shows how close a film is to either regime. Taking the logarithmic derivative of h = u tan u,

d ln h/d ln u = 1 + u/(sin u cos u) = 1 + 2u/sin 2u.

At fixed W and D, h is proportional to S and τ_s to 1/u². At fixed S and D, h is proportional to W and τ_s to W²/u². Therefore, with a = 2/(1 + 2u/sin 2u),

d ln τ_s/d ln S = −a, d ln τ_s/d ln W = 2 − a.  (29)

For u → 0, a → 1, so τ_s varies as W/S. For u → π/2, a → 0, so τ_s varies as W² and no longer depends on S. The change is gradual.

A convenient boundary is the point where the two terms of the upper bound are equal: W/(2S) = W²/(π²D), or

SW/D = π²/2 ≈ 4.93.  (30)

The surface share there is 0.53, so neither process dominates.

The sum W/(2S) + W²/(π²D) is useful as an approximation as well as a bound. A numerical scan over SW/D from 0.01 to about 3200 finds its largest error to be 5.1% of τ_s, at SW/D ≈ 5.1. The sum always errs on the high side.

### A steady-state measurement gives another number

Suppose light generates carriers uniformly at a steady rate G per unit volume, and bulk loss is negligible. Then D n″ + G = 0. The even solution with face density n_f is

n = n_f + (G/2D)(W²/4 − x²).

Half of the generated carriers, GW/2 per unit area, leave through each face, so S n_f = GW/2. The average of x² over the film is W²/12, and the average of the bracket is W²/4 − W²/12 = W²/6. Hence

n_avg/G = W/(2S) + W²/(12D).  (31)

This is the lower bound in (24). Steady generation maintains a profile different from the slowest decaying one. In the reaction-limited regime the difference is negligible. In the diffusion-limited regime, the steady-state time is π²/12 ≈ 0.82 of the late-decay time. A quoted surface lifetime should therefore say how it was obtained.

### Worked example: holes in an InP film

Take an n-type InP film at 300 K with W = 1000 nm = 10⁻⁴ cm. The other inputs are rough typical values: hole mobility 120 cm²/Vs, S = 10⁴ cm/s, bulk lifetime 50 ns and doping 10¹⁷ cm⁻³. The excess density is 10¹⁵ cm⁻³, so injection is low. With a thermal energy of 0.02585 eV, the Einstein relation gives

D = 120 × 0.02585 = 3.10 cm²/s.

Then SW/D = 10⁴ × 10⁻⁴/3.10 = 0.322 and h = 0.161. The root of u tan u = h is u = 0.391, and (18) gives

τ_s = 10⁻⁸/(4 × 3.10 × 0.391²) s = 5.27 ns.

The draining time W/(2S) is 5.00 ns, and the surface share is 5.00/5.27 = 0.95. The film is close to reaction-limited. The bounds (24) are 5.27 and 5.33 ns, with τ_s just above the lower one. Adding the bulk rate,

1/τ_eff = 1/5.27 + 1/50 = 0.210 ns⁻¹, τ_eff = 4.77 ns.

Now vary S while W, D and the bulk lifetime stay fixed:

| S (cm/s) | SW/D | τ_s (ns) | share |
|---|---|---|---|
| 10³ | 0.032 | 50.3 | 0.99 |
| 10⁴ | 0.32 | 5.27 | 0.95 |
| 10⁵ | 3.2 | 0.789 | 0.63 |
| 10⁶ | 32 | 0.368 | 0.14 |

The first tenfold rise in S shortens τ_s almost tenfold, and the last only by a factor of 2.1. The floor W²/(π²D) is 0.327 ns. At 10⁶ cm/s, u = 1.479 and (29) gives a = 0.12. If S is inferred from a measured τ_s at known W and D, an error of 1% in τ_s then becomes one of about 9% in S. A strongly diffusion-limited film tells little about its surfaces.

With S held at 10⁵ cm/s and D unchanged, the local power of W in τ_s rises from 1.05 at 100 nm to 1.38 at 1000 nm and 1.88 at 10,000 nm. In a thick film, bulk loss may hide this trend. Comparing (27) with τ_b shows that diffusion-limited surface loss outpaces bulk loss only if W < π√(Dτ_b), which is about 12 µm here.

### Waiting for the single exponential

Let the film with S = 10⁶ cm/s be excited from one side, with an initial density that falls by a factor e every 200 nm. The apparent lifetime, N divided by its rate of loss, is 0.12 ns after 0.02 ns, 0.29 ns after 0.10 ns and 0.364 ns after 0.30 ns. It settles at τ_eff = 0.366 ns. Early decay is faster because many carriers start near a strongly recombining face.

The slowest competing solution is odd, with a surface lifetime of 0.092 ns. Its integral over the film is zero, so it does not enter the total number N. It can affect a signal that weights the two halves of the film differently. The first even competitor has u between π and 3π/2. Its surface lifetime therefore lies between 1/9 and 1/4 of W²/(π²D), or between 0.036 and 0.082 ns.

### The model beside a real film

The mobility and S = 10⁴ cm/s are plausible for n-type InP, but S depends strongly on surface treatment. The value 10⁶ cm/s is far above what is typical for this material and serves to reach the other regime. Among the neglected effects sized here, the largest comes from the flat-band assumption, which real surfaces break. A residual surface charge of 10¹¹ cm⁻² at each face, of the sign that attracts holes, bends the bands by 0.022 eV. If local quasi-equilibrium holds, this raises the hole density at the face by exp(0.0221/0.02585) = 2.35. With the local S kept at 10⁴ cm/s, a numerical drift-diffusion calculation gives τ_eff ≈ 2.3 ns instead of 4.77 ns, about half. It holds the bending at its equilibrium shape and uses Boltzmann statistics for the electrons, which gives 2.33 ns. Fermi–Dirac statistics lower this by about 0.03 ns, and the charge of 10¹⁵ cm⁻³ excess holes raises it by a similar amount. The Debye length, 13 nm, is only twice the hole mean free path, so inside the charged layer the result rests on the quasi-equilibrium assumption. If S is instead defined at the inner edge of the charged layer, most of this factor is already contained in S. Stronger bending restricts the model to lower excess densities. Bending that multiplies the hole density at the face by some factor divides the electron density there by the same factor. With 10¹⁵ cm⁻³ excess holes and about 10¹⁷ cm⁻³ electrons in the interior, the two densities become equal at the face when the factor is 10, at a bending of about 0.06 eV. By then low injection has failed there. It returns only when the excess density has fallen far enough, and each further 0.06 eV of bending lowers the density required about a hundredfold. Equation (18) is then again a fair approximation, with S defined at the inner edge of the charged layer, if three conditions hold: the loss at the face is proportional to the excess density, the layer is much thinner than W, and it holds only a small part of the excess holes. The last condition can fail even in a thin layer, because the bending gathers holes there. With S defined at the face itself, the flat-band numbers above apply only to films whose bands stay nearly flat up to the faces.

The other corrections to the main case are smaller. Faces with 0.5 S and 1.5 S, whose sum is unchanged, give 4.92 ns. If all radiative bulk loss, taken as 0.01 ns⁻¹, were returned by reabsorption, the lifetime would be 5.01 ns. At 350 K it would be 4.50 ns, if S grows as T^0.5, mobility falls as T⁻² and the bulk lifetime stays fixed. The motion of the majority carriers changes D by about 1%, and quadratic recombination adds about 0.05% to the loss rate.

The mean free path is 6.7 nm, far below W, so the diffusion law is sound in the interior. Kinetics also limits S. In a nearly isotropic gas of mean speed v, the one-way fluxes at a face are vn/4 + j/2 towards it and vn/4 − j/2 away from it. A face that returns nothing makes the second vanish, so j = vn/2. This puts the ceiling on S near v/2, here about 7 × 10⁶ cm/s. It is an estimate, because the gas next to such a face is not nearly isotropic. At that ceiling SW/D is about 220, so this film could come close to the diffusion limit.

In strongly disordered films, including organic ones, D may not be constant. If carriers are trapped and released many times within τ_s, an average D may still describe them, and (18) applies with that value, provided S is also defined with the total density, trapped carriers included. If release from deep traps takes as long as τ_s or longer, carriers have no common diffusivity on the time scale of the decay, and neither (18) nor (27) with an average D gives the late decay, which is then set by release. If such traps catch only a small part of the carriers, the earlier decay still follows (18) with the D and S of the free carriers. When the release times are also spread over a very wide range, transport is dispersive and the decay need not be exponential at all. The InP example does not measure the size of that failure. Further values for both sweeps are in the numerical output.

Table of computed values

```
Temperature 300 K, kT = 0.02585 eV
Hole mobility 120 cm2/Vs, D = 3.102 cm2/s
Thickness 1000 nm, S = 1e+04 cm/s
Bulk lifetime 50 ns
Doping 1e+17, excess 1e+15 cm^-3
Main case: SW/D = 0.3223, h = 0.1612
  root u = 0.39099
  W/(2S) = 5.0000 ns
  W^2/(pi^2 D) = 0.3266 ns
  W^2/(12 D) = 0.2686 ns
  tau_s = 5.2714 ns
  tau_eff = 4.7687 ns
S sweep: S cm/s | SW/D | u | lower, tau_s, upper ns | share | tau_eff ns
  1e+03 | 0.0322 | 0.1266 | 50.2686, 50.2689, 50.3266 | 0.9947 | 25.0670
  1e+04 | 0.3223 | 0.3910 | 5.2686, 5.2714, 5.3266 | 0.9485 | 4.7687
  1e+05 | 3.2235 | 1.0107 | 0.7686, 0.7889, 0.8266 | 0.6338 | 0.7766
  1e+06 | 32.2348 | 1.4793 | 0.3186, 0.3683, 0.3766 | 0.1358 | 0.3656
W sweep at S = 1e5 cm/s: W nm | SW/D | tau_s ns | local power of W
  100 | 0.322 | 0.0527 | 1.052
  1000 | 3.223 | 0.7889 | 1.384
  10000 | 32.235 | 36.8272 | 1.884
  100000 | 322.348 | 3306.7182 | 1.988
Equal terms: SW/D = 4.9348, S = 1.531e+05 cm/s
  surface share there = 0.5253
Largest error of the sum = 5.06 %
  found at SW/D = 5.11
Front-lit (200 nm decay), S = 1e6 cm/s: time ns | apparent lifetime ns
  0.02 | 0.1197
  0.10 | 0.2879
  0.30 | 0.3643
  1.00 | 0.3656
Next mode, S = 1e+04 cm/s: surface lifetime 0.2899 ns
Next mode, S = 1e+06 cm/s: surface lifetime 0.0920 ns
Neglected effects, main case (rough material inputs):
  surface charge 1e+11 cm^-2: bending 0.0221 eV
    hole density at face times 2.350
    tau_eff = 2.333 ns, Debye length 13.4 nm
    surface field 0.0145 MV/cm
  faces 0.5 S and 1.5 S: tau_eff = 4.9220 ns
  full photon recycling: tau_eff = 5.0074 ns
  quadratic loss / total rate = 0.048 %
  ambipolar change of D = 0.95 %
  hole mean free path = 6.70 nm
  kinetic ceiling on S = 6.95e+06 cm/s
  doping / conduction-band density of states = 0.176
  confinement energy / kT = 2.4e-05
  at 350 K (S ~ T^0.5, mobility ~ T^-2): 4.501 ns
```
